# Symmetry of generalized regular k-point grids in cubic crystals: a numerical check

```python
# Generalized regular k-grids. A: primitive vectors (columns, unit a); B = A H superlattice,
# H integer, n=|det H|; grid = fractional reciprocal f with H^T f - s integer, modulo 1.
# g: Cartesian point operation, R = A^-1 g A. Claims under test:
#  Gamma grid preserved by g  <=>  H^-1 R H integer;
#  shifted grid: also (M-1)s integer, M = (H^-1 R^-1 H)^T;
#  cubic group T (or larger) leaves only axis-aligned P, F, I superlattices, with known indices.
# The reference side rotates explicit Cartesian k-points and compares point sets.
import itertools as it
from functools import lru_cache
from fractions import Fraction
import numpy as np

I3 = np.eye(3, dtype=int)
BASIS = {'P': 1.0*I3, 'F': .5*(1 - I3), 'I': .5*(1 - 2*I3)}
PARENT = {'sc': 'P', 'fcc': 'F', 'bcc': 'I'}
ops, even, sgn = [], [], []
for p in it.permutations(range(3)):
    for s in it.product((1, -1), repeat=3):
        ops.append(np.diag(s) @ I3[list(p)])
        even.append(np.linalg.det(I3[list(p)]) > 0); sgn.append(np.prod(s))
Oh = np.array(ops); even = np.array(even); sgn = np.array(sgn)
T, Th = Oh[even & (sgn > 0)], Oh[even]
C3 = np.array([g for g in T if g.min() >= 0])
D2 = np.array([g for g in T if abs(np.diag(g)).sum() == 3])
assert [len(x) for x in (Oh, T, Th, C3, D2)] == [48, 12, 24, 3, 4]
ri = lambda x: np.rint(x).astype(np.int64)
isint = lambda x: np.allclose(x, np.rint(x), atol=1e-9)

def adjdet(H):
    c0, c1, c2 = H[..., :, 0], H[..., :, 1], H[..., :, 2]
    r0 = np.cross(c1, c2)
    return np.stack([r0, np.cross(c2, c0), np.cross(c0, c1)], axis=-2), (c0*r0).sum(-1)

def hnfs(n):
    return [[[a, 0, 0], [b, c, 0], [d, e, n//(a*c)]]
            for a in range(1, n+1) if n % a == 0 for c in range(1, n//a+1) if (n//a) % c == 0
            for b in range(c) for d in range(n//(a*c)) for e in range(n//(a*c))]

@lru_cache(None)
def base_grid(key):
    H = np.array(key).reshape(3, 3); adj, det = adjdet(H)
    e = int(abs(det)//np.gcd(np.gcd.reduce(abs(adj).ravel()), abs(det)))
    j = np.indices((e, e, e)).reshape(3, -1).T
    j = j[((j @ H) % e == 0).all(1)]            # definition: H^T f integer
    assert len(j) == abs(det)
    return j, e, (e*adj)//det

def grid(H, q=(0, 0, 0)):                        # shift s = q/4; f = J/D
    j, e, E = base_grid(tuple(int(x) for x in np.ravel(H)))
    return (4*j + E.T @ np.array(q)) % (4*e), 4*e

code = lambda J, D: ((J[..., 0] % D)*D + J[..., 1] % D)*D + J[..., 2] % D

def geometric(A, H, G, q=(0, 0, 0)):
    J, D = grid(H, q); k = (J/D) @ np.linalg.inv(A)      # Cartesian, unit 2 pi/a
    img = code(ri(np.einsum('gij,pj->gpi', G, k) @ A*D), D)
    return np.isin(img, code(J, D)).all(1), img, code(J, D), k

lat = lambda A, G: ri(np.linalg.inv(A) @ G @ A)
allint = lambda P, d: (P % abs(d) == 0).all((-1, -2))
shifts = list(it.product(range(4), repeat=3))

# criterion versus explicit rotation of points
ncase = nkept = nwrong = nshift = 0
for name, t in PARENT.items():
    A = BASIS[t]; R = lat(A, Oh); Rinv = lat(A, Oh.transpose(0, 2, 1))
    Y = lat(np.linalg.inv(A).T, Oh)
    for n in range(1, 9):
        for H in map(np.array, hnfs(n)):
            adj, det = adjdet(H); geo = geometric(A, H, Oh)[0]
            assert (geo == allint(adj @ R @ H, det)).all()
            assert (geo == allint(H.T @ Y @ adj.T, det)).all()
            ncase += 48; nkept += geo.sum(); nwrong += (geo != allint(H @ R @ adj, det)).sum()
            if n <= 4:
                Mn = (adj @ Rinv @ H).transpose(0, 2, 1); ok = allint(Mn, det)
                for q in shifts:
                    pred = ok & (((Mn//det - I3) @ np.array(q)) % 4 == 0).all(1)
                    assert (geometric(A, H, Oh, q)[0] == pred).all(); nshift += 48
assert nwrong > 0 and 0 < nkept < ncase
print(f"Gamma-grid cases (n<=8): {ncase}, preserved: {nkept}")
print(f"cases where H R H^-1 gives the wrong answer: {nwrong}")
print(f"shifted-grid cases (n<=4, quarter shifts): {nshift}")

# Hermite forms: distinct grids, and every integer matrix lands on one of them
def gkey(H):
    J, D = grid(H); return D, tuple(sorted(code(J, D)))
small = [H for n in range(1, 9) for H in hnfs(n)]
keys = {gkey(H) for H in small}; assert len(keys) == len(small)
rng = np.random.default_rng(1); cnt = 0
while cnt < 300:
    H = rng.integers(-3, 4, (3, 3))
    if 1 <= abs(adjdet(H)[1]) <= 8:
        assert gkey(H) in keys; cnt += 1
print("Hermite forms for n=1..8:", [len(hnfs(n)) for n in range(1, 9)])

# subspaces of F2^3: cyclic-invariant, no weight-one vector
V = list(it.product((0, 1), repeat=3)); subs = []
for r in range(8):
    for S in it.combinations(V[1:], r):
        S = set(S) | {V[0]}
        if all(tuple((np.add(u, v) % 2).tolist()) in S for u in S for v in S) and \
           all(u[1:] + u[:1] in S and sum(u) != 1 for u in S):
            subs.append(len(S))
assert sorted(subs) == [1, 2, 4]
print("orders of admissible F2^3 subspaces:", sorted(subs))

COMB = np.array([c for c in it.product(range(-2, 3), repeat=3) if any(c)])
def kind(B):                                     # type, cube side, shortest vector
    b = [np.array(v, float) for v in B.T]; again = True
    while again:
        again = False
        for i, j, k in it.permutations(range(3)):
            for w in (b[i] - np.rint(b[i] @ b[j]/(b[j] @ b[j]))*b[j],
                      b[i]+b[j]+b[k], b[i]+b[j]-b[k], b[i]-b[j]-b[k]):
                if w @ w < b[i] @ b[i] - 1e-9:
                    b[i] = w; again = True; break
    L = np.linalg.norm(COMB @ np.array(b), axis=1); d = L.min()
    t, fac, z = {6: ('P', 1, 1), 12: ('F', 2**.5, 4), 8: ('I', 2/3**.5, 2)}[int((L < d+1e-8).sum())]
    c = d*fac
    assert abs(abs(np.linalg.det(B))*z/c**3 - 1) < 1e-9
    assert isint(2*B/c) and isint(c*np.linalg.inv(B))    # c Z^3 in L in (c/2) Z^3
    return t, c, d

NMAX = 64
Hall = np.array([H for n in range(1, NMAX+1) for H in hnfs(n)]); Aall, Dall = adjdet(Hall)
def survivors(Rs):
    idx = np.arange(len(Hall))
    for R in Rs:
        idx = idx[((Aall[idx] @ R @ Hall[idx]) % Dall[idx, None, None] == 0).all((1, 2))]
    return idx
FAM = {'sc': [('P', 1, 1), ('F', 2, 2), ('I', 4, 2)], 'fcc': [('F', 1, 1), ('P', 4, 1), ('I', 16, 2)],
       'bcc': [('I', 1, 1), ('P', 2, 1), ('F', 4, 2)]}
print(f"Hermite forms with n<={NMAX}: {len(Hall)}")
found_shifts = {}
for name, t in PARENT.items():
    A = BASIS[t]; sT = survivors(lat(A, T))
    assert np.array_equal(sT, survivors(lat(A, Oh)))
    got = []
    for i in sT:
        B = A @ Hall[i]; K = np.linalg.inv(B).T
        tb, c, _ = kind(B); tk, ck, _ = kind(K)
        assert tk == {'P': 'P', 'F': 'I', 'I': 'F'}[tb] and isint(c)
        got.append((int(Dall[i]), tb, int(round(c))))
        if Dall[i] <= 16:
            qs = [q for q in shifts if geometric(A, Hall[i], Th, q)[0].all()]
            assert len(qs) == {'P': 2, 'F': 2, 'I': 1}[tk]; found_shifts[tk] = len(qs)
            for q in qs:
                assert geometric(A, Hall[i], Oh, q)[0].all()
                if any(q): assert isint(B.T @ (ck/2*np.ones(3)) - np.array(q)/4)
    assert sorted(got) == sorted((w*m**3, x, u*m) for x, w, u in FAM[name]
                                 for m in range(1, 5) if w*m**3 <= NMAX)
    n3, n2 = len(survivors(lat(A, C3))), len(survivors(lat(A, D2)))
    assert min(n3, n2) > len(sT)
    print(name, "survivors n(type,side/a):", " ".join(f"{n}({x},{c})" for n, x, c in sorted(got)))
    print(f"{name} number preserved by T: {len(sT)}, by C3: {n3}, by D2: {n2}")
print("symmetric shift classes incl. zero, by grid-lattice type:", found_shifts)

# worked example: fcc parent, nearest-neighbour s band
A = BASIS['F']; t_hop, mu, width = 1.0, 0.0, 1.0
print(f"model: t = {t_hop} eV, mu = {mu} eV, Fermi width = {width} eV")
def eps(k):
    c = np.cos(np.pi*k); return -4*t_hop*(c[:, 0]*c[:, 1] + c[:, 1]*c[:, 2] + c[:, 2]*c[:, 0])
def hess(k):                                     # eV a^2
    c, s = np.cos(np.pi*k), np.sin(np.pi*k); h = -s[:, :, None]*s[:, None, :]
    for i in range(3): h[:, i, i] = c[:, i]*(c.sum(1) - c[:, i])
    return t_hop*h
occ = lambda k: 1/(np.exp((eps(k) - mu)/width) + 1)
tens = lambda k: (occ(k)[:, None, None]*hess(k)).mean(0)
aniso = lambda W: abs(W - np.trace(W)/3*I3).max()
k0 = rng.random((5, 3)); dk = 1e-4
for i, j in it.product(range(3), repeat=2):
    u, v = dk*I3[i], dk*I3[j]
    fd = (eps(k0+u+v) - eps(k0+u-v) - eps(k0-u+v) + eps(k0-u-v))/(4*dk**2*(2*np.pi)**2)
    assert np.allclose(fd, hess(k0)[:, i, j], atol=1e-6)
kref = [(lambda JD: JD[0]/JD[1] @ np.linalg.inv(A))(grid(m*I3)) for m in (40, 48)]
ref, Wref = occ(kref[1]).mean(), tens(kref[1])
assert abs(occ(kref[0]).mean() - ref) < 1e-6 and abs(tens(kref[0]) - Wref).max() < 1e-6
print(f"converged filling <f> = {ref:.6f} per spin, W_xx = {Wref[0, 0]:.6f} eV a^2")

def fold(H, q=(0, 0, 0)):
    keep, img, codes, k = geometric(A, H, Oh, q)
    rep, w = np.unique(img[keep].min(0), return_counts=True)
    order = np.argsort(codes); kr = k[order[np.searchsorted(codes[order], rep)]]
    assert abs((w*occ(kr)).sum()/len(k) - occ(k).mean()) < 1e-12
    return int(keep.sum()), kr, w, k

Hgood, Hbad = ri(np.linalg.inv(A) @ (2*BASIS['I'])), np.diag([2, 2, 4])
R4 = lat(A, np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]]))
print("C4z in fcc lattice coordinates R =", R4.tolist())
X = np.indices((9, 9, 9)).reshape(3, -1).T - 4
for lab, H in (("I16", Hgood), ("diag", Hbad)):
    adj, det = adjdet(H); J, D = grid(H)
    mean = np.exp(2j*np.pi*(J/D) @ X.T).mean(0)
    assert np.allclose(mean, ((X @ adj.T) % det == 0).all(1), atol=1e-10)
    nk, kr, w, k = fold(H); W = tens(k)
    print(f"{lab}: H = {H.tolist()}, n = {det}")
    print(f"{lab}: H^-1 R H =", [" ".join(str(Fraction(int(x), int(det))) for x in r) for r in adj @ R4 @ H])
    print(f"{lab}: operations kept {nk}/48, irreducible points {len(w)}, <f> = {occ(k).mean():.6f}")
    print(f"{lab}: Wxx,Wyy,Wzz = {W[0,0]:.5f},{W[1,1]:.5f},{W[2,2]:.5f} eV a^2")
    print(f"{lab}: Wxy,Wxz,Wyz = {W[0,1]:.5f},{W[0,2]:.5f},{W[1,2]:.5f} eV a^2")
    assert (nk == 48 and aniso(W) < 1e-12) if lab == "I16" else (nk < 48 and aniso(W) > 1e-3)
print("n type side/a dmin/a | Gamma: N_irr, error of <f> | shifted: N_irr, error")
for tb, c in (('I', 2), ('F', 3), ('P', 2), ('F', 4), ('P', 3), ('I', 4), ('P', 4)):
    B = c*BASIS[tb]; H = ri(np.linalg.inv(A) @ B); assert isint(np.linalg.inv(A) @ B)
    nk, kr, w, k = fold(H); assert nk == 48 and aniso(tens(k)) < 1e-12
    line = f"{len(k)} {tb} {c} {kind(B)[2]:.4f} | {len(w)}, {occ(k).mean()-ref:+.2e}"
    tk, ck, _ = kind(np.linalg.inv(B).T)
    if tk != 'I':
        nk, kr, w, k = fold(H, tuple(ri(4*B.T @ (ck/2*np.ones(3))) % 4))
        assert nk == 48 and aniso(tens(k)) < 1e-12
        line += f" | {len(w)}, {occ(k).mean()-ref:+.2e}"
        if len(k) == 32:
            pts = [(np.round(x, 3).tolist(), int(y)) for x, y in zip(kr, w)]
    print(line)
print("n=32 shifted representatives (2 pi/a) and weights:", pts)
nk, kr, w, k = fold(4*I3, (2, 2, 2))
assert nk < 48 and aniso(tens(k)) > 1e-7
print(f"4x4x4 shifted (1/2,1/2,1/2): kept {nk}/48, N_irr {len(w)}, Wxy = {tens(k)[0,1]:.3e} eV a^2")
print("finished without a failed check")
```

Running it gives:

```
Gamma-grid cases (n<=8): 56160, preserved: 8400
cases where H R H^-1 gives the wrong answer: 11162
shifted-grid cases (n<=4, quarter shifts): 516096
Hermite forms for n=1..8: [1, 7, 13, 35, 31, 91, 57, 155]
orders of admissible F2^3 subspaces: [1, 2, 4]
Hermite forms with n<=64: 176874
sc survivors n(type,side/a): 1(P,1) 2(F,2) 4(I,2) 8(P,2) 16(F,4) 27(P,3) 32(I,4) 54(F,6) 64(P,4)
sc number preserved by T: 9, by C3: 174, by D2: 2106
fcc survivors n(type,side/a): 1(F,1) 4(P,1) 8(F,2) 16(I,2) 27(F,3) 32(P,2) 64(F,4)
fcc number preserved by T: 7, by C3: 174, by D2: 958
bcc survivors n(type,side/a): 1(I,1) 2(P,1) 4(F,2) 8(I,2) 16(P,2) 27(I,3) 32(F,4) 54(P,3) 64(I,4)
bcc number preserved by T: 9, by C3: 174, by D2: 966
symmetric shift classes incl. zero, by grid-lattice type: {'P': 2, 'I': 1, 'F': 2}
model: t = 1.0 eV, mu = 0.0 eV, Fermi width = 1.0 eV
converged filling <f> = 0.422357 per spin, W_xx = 0.201238 eV a^2
C4z in fcc lattice coordinates R = [[1, 1, 1], [0, 0, -1], [-1, 0, 0]]
I16: H = [[3, -1, -1], [-1, 3, -1], [-1, -1, 3]], n = 16
I16: H^-1 R H = ['0 1 0', '0 1 -1', '-1 1 0']
I16: operations kept 48/48, irreducible points 3, <f> = 0.440872
I16: Wxx,Wyy,Wzz = 0.12275,0.12275,0.12275 eV a^2
I16: Wxy,Wxz,Wyz = -0.00000,-0.00000,-0.00000 eV a^2
diag: H = [[2, 0, 0], [0, 2, 0], [0, 0, 4]], n = 16
diag: H^-1 R H = ['1 1 2', '0 0 -2', '-1/2 0 0']
diag: operations kept 12/48, irreducible points 6, <f> = 0.360264
diag: Wxx,Wyy,Wzz = 0.23254,0.23254,0.23254 eV a^2
diag: Wxy,Wxz,Wyz = -0.05490,0.05490,0.05490 eV a^2
n type side/a dmin/a | Gamma: N_irr, error of <f> | shifted: N_irr, error
16 I 2 1.7321 | 3, +1.85e-02 | 3, +7.76e-02
27 F 3 2.1213 | 4, +2.91e-02
32 P 2 2.0000 | 6, +4.81e-02 | 2, -8.36e-02
64 F 4 2.8284 | 8, -1.77e-02
108 P 3 3.0000 | 10, -2.16e-02 | 6, +1.41e-02
128 I 4 3.4641 | 11, +1.17e-03 | 8, -3.44e-04
256 P 4 4.0000 | 19, +4.12e-04 | 10, -1.37e-03
n=32 shifted representatives (2 pi/a) and weights: [([0.25, 0.25, -0.25], 8), ([0.75, 0.25, -0.25], 24)]
4x4x4 shifted (1/2,1/2,1/2): kept 12/48, N_irr 10, Wxy = -7.033e-03 eV a^2
finished without a failed check
```
